# Transparency density of a quantum well with heavy holes

Q. You say that a single formula gives the carrier density at which a quantum well stops absorbing. Which well do you mean, and what counts as "stops absorbing"?

A. The well has one electron subband and one hole subband, both parabolic in the plane, with masses $m_e$ and $m_h=Rm_e$. It is undoped and neutral, so electrons and holes have the same sheet density $N$. Carriers within each band are in equilibrium at temperature $T$, but the two bands have separate quasi-Fermi levels. A photon connects states of equal in-plane wavevector $k$, and the transitions are sharp in energy.

Transparency is the density at which stimulated emission first balances absorption between the two bands. Cavity losses are not counted, so this is not the threshold density of a laser, which is higher.

I measure each energy from its own subband edge into the band: upwards for electrons, downwards for holes. The quasi-Fermi levels on these scales, divided by $kT$, are $\eta_e$ and $\eta_h$. (In $kT$, $k$ is Boltzmann's constant; elsewhere it is the wavevector.)

Q. Then begin with the density. Why should it be a simple function of the quasi-Fermi level?

A. Because the density of states in two dimensions is constant. In a periodic square of area $A$, each allowed wavevector occupies an area $(2\pi)^2/A$ in $k$-space, and each carries two spin states. With $f$ the occupation,

$$N=2\int\frac{d^2k}{(2\pi)^2}\,f=\frac1\pi\int_0^\infty k\,f\,dk .$$

For a parabolic band of mass $m$, $\varepsilon=\hbar^2k^2/2m$, so $k\,dk=(m/\hbar^2)\,d\varepsilon$. Setting $t=\varepsilon/kT$,

$$N=\frac{m\,kT}{\pi\hbar^2}\int_0^\infty\frac{dt}{1+e^{t-\eta}} .$$

The integrand equals $e^{\eta-t}/(1+e^{\eta-t})$, which is $-\frac{d}{dt}\ln(1+e^{\eta-t})$. The logarithm vanishes at infinity, so the integral is $\ln(1+e^\eta)$. Now define the electron critical density

$$n_c=\frac{m_e kT}{\pi\hbar^2}.$$

The hole subband is also doubly degenerate, and its mass is $R$ times larger. Neutrality therefore reads

$$N=n_c\ln(1+e^{\eta_e})=Rn_c\ln(1+e^{\eta_h}).$$

Q. You have two unknown Fermi levels and one density. What do you do with them?

A. I eliminate them in favour of the occupations at the subband edges. The electron occupation at its edge is

$$f_e=\frac{1}{1+e^{-\eta_e}}=1-\frac{1}{1+e^{\eta_e}} .$$

The density relation gives $1+e^{\eta_e}=e^{N/n_c}$, and the same argument applies to holes with $Rn_c$. Hence

$$f_e=1-e^{-N/n_c},\qquad f_h=1-e^{-N/(Rn_c)} .$$

Here $f_h$ is the probability that the valence state is empty. For unequal masses, the same density fills the edge of the light band more than that of the heavy one.

Q. Why look at the edge? Gain might appear first at some higher photon energy.

A. It cannot in this model. Stimulated emission at a given $k$ needs an electron above and a hole below, with probability $f_ef_h$. Absorption needs an empty upper state and a filled lower one, with probability $(1-f_e)(1-f_h)$. The matrix element is the same for both, so the net emission is proportional to

$$f_ef_h-(1-f_e)(1-f_h)=f_e+f_h-1 .$$

Both occupations fall as $k$ grows. Their sum is therefore largest at $k=0$, and the edge transition is the first to reach zero.

The width of the gain region follows too. Let the electron and hole energies at some $k$ be $a\,kT$ and $b\,kT$. The condition $f_e>1-f_h$ is

$$\frac{1}{1+e^{a-\eta_e}}>\frac{1}{1+e^{\eta_h-b}},$$

which means $a-\eta_e<\eta_h-b$, or $a+b<\eta_e+\eta_h$. Gain thus covers photon energies from the edge up to $(\eta_e+\eta_h)kT$ above it. At transparency this width is zero, so $\eta_h=-\eta_e$.

Q. So what equation fixes the density?

A. Write $x=N/n_c$ and set $f_e+f_h=1$ at the edge:

$$e^{-x}+e^{-x/R}=1 .$$

This is exact within the stated model. The left side equals 2 at $x=0$, falls steadily and tends to zero, so there is one positive root.

Q. For equal masses I can solve that, but not for a general ratio. What does a large $R$ buy?

A. For equal masses, $2e^{-x}=1$ and $x=\ln2$. For large $R$ the hole band is so roomy that its edge is sparsely occupied. Then $x/R$ is small, and

$$e^{-x}=1-e^{-x/R}\approx\frac{x}{R}.$$

Multiplying by $Re^x$ gives

$$x\,e^x=R .$$

For positive $x$ the left side rises steadily from zero, so the solution is unique. It is the Lambert function, defined by $W(R)\,e^{W(R)}=R$. Therefore

$$N_{\rm tr}\approx n_c\,W(R)\qquad(R\gg1).$$

Q. You assumed that $x/R$ is small and then solved for $x$. That may be consistent, but it is not a proof.

A. It is consistent, since $W/R=e^{-W}$ tends to zero as $R$ grows. For a proof I bound the exact root from both sides. Let $y=x/R>0$.

For the lower bound, $1-e^{-y}<y$ gives $e^{-x}<x/R$. Thus $xe^x>R$, and so $x>W(R)$. The Lambert formula always underestimates the root.

For the upper bound, factor out $e^{-y/2}$:

$$1-e^{-y}=e^{-y/2}\left(e^{y/2}-e^{-y/2}\right)=2e^{-y/2}\sinh\frac y2>y\,e^{-y/2},$$

because $\sinh z>z$ for positive $z$. The exact equation then gives $e^{-x}>(x/R)\,e^{-x/(2R)}$, or

$$x\,e^{cx}<R,\qquad c=1-\frac1{2R}.$$

For $R>1/2$, $c$ is positive. Multiplying by it gives $cx\,e^{cx}<cR=R-\tfrac12$, so $cx<W(R-\tfrac12)$. Together,

$$W(R)<x<\frac{W(R-\frac12)}{1-\frac1{2R}} .$$

Since $W(R-\tfrac12)<W(R)$, it also follows that $W(R)/x>1-1/(2R)$. The shortfall of the Lambert formula, relative to the exact root, is therefore less than $1/(2R)$. That proves the limit.

Q. A bound is not an estimate. How large is the error in practice?

A. Expand one order further. As $1-e^{-y}=y(1-y/2+\dots)$, the logarithm of the exact equation is

$$-x=\ln x-\ln R-\frac{x}{2R}+O(y^2).$$

Put $x=W+\delta$ and subtract the defining relation $W+\ln W=\ln R$:

$$\delta+\ln\left(1+\frac{\delta}{W}\right)\approx\frac{W+\delta}{2R}.$$

To first order in the small quantity $\delta$, the left side is $\delta(1+1/W)$ and the right side is $W/(2R)$. Hence

$$x\approx W+\frac{W^2}{2R(1+W)} .$$

The shortfall of $W$, relative to the exact root, is 18% at $R=1$, 8.4% at $R=3$, 3.1% at $R=10$ and 0.4% at $R=100$. "Much greater than one" thus means about ten if a few per cent is acceptable.

Q. What if the electrons were the heavy carriers?

A. Put $z=x/R=N/(Rn_c)$ in the exact equation. It becomes $e^{-z}+e^{-Rz}=1$, which is the same equation with $R$ replaced by $1/R$. For $R\ll1$ the answer is therefore

$$N_{\rm tr}\approx Rn_c\,W(1/R).$$

The light band's critical density sets the scale in both limits.

Q. I find the large-$R$ result odd. If the hole band has $R$ times as many states, why is the density not $R$ times larger?

A. Because the holes need not fill their band. Transparency asks only that the two edge occupations add to one. From the approximate solution,

$$f_h\approx\frac WR,\qquad f_e\approx1-\frac WR .$$

The electrons are degenerate and nearly fill their edge states, while the holes remain dilute. Raising the electron density lowers the fraction of empty electron states exponentially, as $e^{-x}$. A modest rise in density therefore makes up for a large reduction in hole occupation. Between $R=10$ and $R=1000$, $W$ grows only from 1.75 to 5.25.

The local dependence comes from differentiating $W+\ln W=\ln R$:

$$dW\left(1+\frac1W\right)=\frac{dR}{R}
\quad\Rightarrow\quad
\frac{d\ln W}{d\ln R}=\frac1{1+W}.$$

At fixed $m_e$ and $T$, this is the exponent with which $N_{\rm tr}$ follows the hole mass. At fixed $m_h$ and $T$, changing $m_e$ changes both $n_c\propto m_e$ and $R\propto1/m_e$, and the exponent is

$$1-\frac1{1+W}=\frac{W}{1+W}.$$

A lighter mass in either band lowers the transparency density. Both exponents rest on the Lambert formula. For $R\gg1$, where it applies, $W>1$ and the electron mass has the larger exponent.

Q. And if the well is doped, so that the two densities differ?

A. Let donors add a sheet density $d\,n_c$ of electrons without changing the bands. With $p$ the hole density, the electron density is $p+d\,n_c$. Writing $q=p/n_c$, the edge condition for dilute holes is

$$e^{-(q+d)}\approx\frac qR\quad\Rightarrow\quad q\,e^q=Re^{-d}\quad\Rightarrow\quad p\approx n_cW(Re^{-d}).$$

The hole density needed for transparency falls, because donors supply some of the electrons. The holes are even more dilute than before, so the approximation remains sound for $R\gg1$. I return to the undoped well for the numbers.

Q. Then give me numbers, with the parameters stated first.

A. I take $m_e=0.05$ and $m_h=0.50$ free-electron masses, a well 6 nm wide and $T=300$ K. These are round values, roughly in the regime of an unstrained InGaAs-type well emitting near 1.5 µm. The hole mass stands for an average over a valence band that is not really parabolic.

Then $R=0.50/0.05=10$, $kT=25.85$ meV and $n_c=5.40\times10^{11}$ cm$^{-2}$. The Lambert function is $W(10)=1.7455$, so

$$N_{\rm tr}\approx1.7455\times5.40\times10^{11}=9.43\times10^{11}\ {\rm cm^{-2}} .$$

The first correction is 0.0555, which raises $x$ to 1.8010. The exact root is 1.8023, and the upper bound is 1.8032. The exact equation gives

$$N_{\rm tr}=1.8023\times5.40\times10^{11}=9.73\times10^{11}\ {\rm cm^{-2}},$$

or, divided by the width of $6\times10^{-7}$ cm, $1.62\times10^{18}$ cm$^{-3}$.

The edge occupations are $f_e=0.835$ and $f_h=0.165$, which add to one. The estimate $W/R=0.175$ for the holes is about 6% above the exact-equation value. The electron quasi-Fermi level lies $1.622\,kT=41.9$ meV inside its band, and the hole level lies equally far outside its own.

In the Lambert approximation, with $W=1.7455$, the exponents are 0.36 for the hole mass and 0.64 for the electron mass. If the density is raised to $x=2.5$, the gain region becomes 29.9 meV wide.

Q. Suppose the well runs warmer. Does the mass ratio still settle everything?

A. It settles $x$, which contains no temperature. The density scales with $n_c\propto T$ if the masses stay fixed. At 350 K the exact equation gives $9.73\times10^{11}\times350/300=1.14\times10^{12}$ cm$^{-2}$.

The same law sends $N_{\rm tr}$ to zero as $T\to0$. That limit should not be trusted for a real line: once $kT$ is no longer large compared with the line's width, the sharp-transition assumption fails.

Q. One hole subband in a 6 nm well seems doubtful at room temperature. How far is it from the truth?

A. It is a visible approximation. To size it I take barriers of 0.30 eV for electrons and 0.15 eV for holes, with equal masses in well and barrier. Along the growth direction the heavy hole has mass 0.40. The light hole has 0.06 along growth and 0.10 in the plane.

The heavy-hole levels are then 16.2, 62.9 and 130.5 meV from the well's band edge, and the light-hole level is at 57.5 meV. Relative to the first heavy-hole level, the others lie 46.7, 114.3 and 41.3 meV deeper. For dilute holes each subband adds its mass ratio times a Boltzmann factor to the effective number of states:

$$e^{-46.7/25.85}+e^{-114.3/25.85}+\frac{0.10}{0.50}\,e^{-41.3/25.85}
\approx0.16+0.01+0.04=0.22 ,$$

where the sum is taken before rounding. The effective $R$ is thus about 1.22 times larger. With the exponent 0.36, the density should rise by a factor $1.22^{0.36}\approx1.07$. Solving the transparency condition with all these subbands gives a rise of 7.2%, in agreement. Both figures treat the hole subbands as parabolic and uncoupled, with an in-plane heavy-hole mass of 0.50 that already stands for the effect of heavy-hole and light-hole mixing. Without mixing that mass would be only about 0.07, and near $k=0$ it is about 0.1 even with mixing; the in-plane masses used here are effective values. A four-band (Luttinger) treatment of this well gives a density about 3 to 4% above the parabolic-subband figure for In$_{0.53}$Ga$_{0.47}$As parameters, and more than 10% below it for isotropic bands with the growth masses above. The second electron level, at 281.3 meV against 85.8 meV for the first, is too high to matter much.

Q. What about the other idealizations, the parabolic conduction band and the sharp line?

A. For the first, let the electron energy obey $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m_e$ with $\alpha=1.0$ eV$^{-1}$. Differentiation gives a density of states larger by the factor $1+2\alpha\varepsilon$. More electrons fit below a given quasi-Fermi level, and $N_{\rm tr}$ rises by 5.1%.

For the second, let a transition whose energy differs from the photon energy by $E$ contribute with weight $1/\cosh(E\tau/\hbar)$. With $\tau=0.1$ ps, $\hbar/\tau=6.58$ meV and the full width at half maximum is 17 meV, not small against $kT$ at 300 K; at fixed $\tau$ the effect grows quickly on cooling. A photon at the edge energy then also samples pairs above the edge, where $f_e+f_h-1$ is smaller. Transparency at that photon energy needs 10.0% more carriers. The figure depends on the line shape and on the photon energy chosen for the criterion.

All three effects together raise the density by 24.6%, to $1.21\times10^{12}$ cm$^{-2}$. These percentages are relative to the exact one-subband result. For this well, the error of replacing the exact root by $W(R)$ is much smaller than the error of the model itself.

Q. Could carriers escape into the barriers?

A. A few do. Treating the barrier as bulk material with dilute carriers, 10 nm thick per well, I estimate the unbound holes there at about 1% of $N_{\rm tr}$, and the unbound electrons at well below 0.1%. This rough count leaves out the tails of the bound states, which also reach into the barrier and hold more carriers than that. The estimate uses the same barrier heights and the quasi-Fermi levels found above.

Q. How does all this stand beside the well of an actual laser?

A. The volume density of $1.6\times10^{18}$ cm$^{-3}$ is of the order of magnitude known for III–V wells, roughly $10^{18}$ cm$^{-3}$. The hole mass depends on strain. Compressive strain lightens the holes in the plane, so 0.50 is heavy for a compressively strained well. As an illustration, not a value for a particular strained well, $R=3$ at the same electron mass and temperature lowers the exact one-subband density by 36%. The three effects above, sized for $R=10$, are together somewhat larger at $R=3$ (the higher subbands matter more, nonparabolicity less) but do not cancel this fall. In a real strained well the fall depends on how far strain separates the light-hole levels from the heavy-hole ones. In a four-band treatment of this well, pushing the light holes 40 to 120 meV deeper lowers the density by about 16 to 33%, less than the $R=3$ figure. At $R=3$ the Lambert formula is itself 8.4% low, and the exact equation is the better choice. The computed densities include valence-band mixing only through the choice of an average hole mass, with the uncertainty mentioned earlier, and leave out the Coulomb enhancement of the optical transitions, which I have not sized. A rigid narrowing of the gap by carrier interactions would shift the photon energy at transparency but not the density, since every energy here is measured from its own subband edge.

Q. When, then, would you use the Lambert formula?

A. When one subband in each band holds most of the carriers, the line is narrow compared with $kT$, and the hole mass is about ten or more times the electron mass. It then shows how the density depends on the masses and temperature. For a smaller mass ratio, the exact equation costs one numerical root. For a design value, the subbands and line broadening of the particular well must be included. The numerical output below lists the values for other mass ratios.

## Calculated quantities

```
temperature: 300 K, kT = 25.85 meV
in-plane masses: electron 0.05, hole 0.50 m0
mass ratio R: 10.0; well width: 6.0 nm
critical density n_c: 5.400e+11 cm^-2
W(R): 1.7455
first correction to W: 0.0555
W plus first correction: 1.8010
exact root x: 1.8023
upper bound on x: 1.8032
W(R) relative to exact root: -3.15 %
N_tr from W(R): 9.425e+11 cm^-2
N_tr exact equation: 9.732e+11 cm^-2
N_tr exact / width: 1.622e+18 cm^-3
edge occupation, electrons: 0.8351
edge occupation, holes: 0.1649
W/R, estimate of hole occupation: 0.1746
eta_e: 1.622, eta_h: -1.622 (units of kT)
electron quasi-Fermi level: 41.9 meV above edge
exponent 1/(1+W), hole mass: 0.364
exponent W/(1+W), electron mass: 0.636
N_tr exact equation at 350 K: 1.135e+12 cm^-2
table: R, W(R), exact x, error of W in %
      1 0.5671 0.6931 -18.179
      2 0.8526 0.9624 -11.411
      3 1.0499 1.1467 -8.444
      5 1.3267 1.4060 -5.638
     10 1.7455 1.8023 -3.149
     20 2.2050 2.2433 -1.708
    100 3.3856 3.3987 -0.385
   1000 5.2496 5.2518 -0.042
gain band at x = 2.5: 29.9 meV wide
neglected effects, change from exact one-subband N_tr:
barrier heights: electron 0.30, hole 0.15 eV
heavy-hole mass along growth: 0.40 m0
light hole: growth 0.06, in-plane 0.10 m0
electron levels (meV): [ 85.8 281.3]
heavy-hole levels (meV): [ 16.2  62.9 130.5]
light-hole levels (meV): [57.5]
higher subbands: +7.2 %
nonparabolicity 1.0 /eV: +5.1 %
line: lifetime 0.1 ps, hbar/tau 6.58 meV
broadening, at edge photon: +10.0 %
all three together: +24.6 %
N_tr, all three: 1.212e+12 cm^-2
barrier thickness per well: 10 nm
electrons in barrier / N_tr: 0.04 %
holes in barrier / N_tr: 1.02 %
lighter hole, R = 3, same m_e: -36.4 %
```
